# Depletion width at an ungated two-dimensional metal-semiconductor contact

**Question.** A metal touches the edge of an n-type semiconductor sheet that is far thinner than its depletion region, and there is no gate. How wide is the depletion region, and how does its width change with the potential across it and with the sheet doping? Does the square-root law of a bulk contact still hold?

**Answer.** The square-root law does not hold. The width of the sheet's depletion region is proportional to the potential across it and, at fixed potential, inversely proportional to the sheet doping. Dimensional analysis gives these powers, once the quantities that can enter have been identified. The numerical factor depends on the shape of the metal and needs a solution of the electrostatic problem.

### What can enter

Let the sheet occupy \(z=0,\ x>0\), uniform along \(y\), in a medium of uniform permittivity \(\varepsilon\). Its ionized donors have density \(N\) per area and charge density \(\sigma=eN\), with \(e>0\). The metal is at potential \(0\) and the interior of the sheet at \(V>0\). The electron energy \(-e\phi\) therefore rises towards the metal. Here \(V\) is the whole band bending, that is, the built-in potential reduced by any forward bias.

Assume that no electrons remain for \(0<x<W\), and that beyond \(W\) the sheet is a good conductor. Assume also that \(W\) is large compared with the sheet thickness, the dopant spacing, and the screening and in-plane polarization lengths of the sheet. It must be small compared with the sheet length and the distance to any other conductor. The metal must have no length of its own on the scale of \(W\): its thickness is either much smaller or much larger than \(W\), and its other dimensions are much larger. Finally, \(eV\gg k_BT\). Then, for a given shape of the metal, \(W\) can depend on \(\varepsilon\), \(V\) and \(\sigma\) alone.

### The powers

Write \(W\propto\varepsilon^aV^b\sigma^c\). In SI base units,

\[
[\varepsilon]=\mathrm{kg^{-1}m^{-3}s^4A^2},\quad
[V]=\mathrm{kg\,m^2s^{-3}A^{-1}},\quad
[\sigma]=\mathrm{m^{-2}s\,A}.
\]

The result must be a length, so

\[
\begin{aligned}
\mathrm{kg}:&\quad -a+b=0,\\
\mathrm{m}:&\quad -3a+2b-2c=1,\\
\mathrm{s}:&\quad 4a-3b+c=0,\\
\mathrm{A}:&\quad 2a-b+c=0.
\end{aligned}
\]

The first line gives \(b=a\), and either of the last two then gives \(c=-a\). The metre equation becomes \(-3a+2a+2a=a=1\). Hence

\[
W=C\,\frac{\varepsilon V}{eN},
\]

with \(C\) a pure number. No dimensionless combination of the three quantities exists on which \(C\) could depend.

For a bulk semiconductor with \(N_3\) donors per volume, \(\sigma\) is replaced by \(\rho=eN_3\), whose unit is \(\mathrm{m^{-3}s\,A}\). The other three equations are unchanged, but the metre equation is now \(-3a+2a+3a=2a=1\). Thus \(W\propto(\varepsilon V/\rho)^{1/2}\). For a planar contact the factor follows from \(\phi''=-\rho/\varepsilon\) with zero field at \(W\):

\[
\phi'(x)=\frac{\rho}{\varepsilon}(W-x),\qquad
V=\int_0^W\phi'\,dx=\frac{\rho W^2}{2\varepsilon},\qquad
W=\sqrt{\frac{2\varepsilon V}{eN_3}} .
\]

The physical difference lies in the field. Widening a bulk depletion layer adds charge per contact area, so the field grows as \(\rho W/\varepsilon\) and the potential as \(W^2\). In the sheet, a line of width \(dx'\) produces a field \(\sigma\,dx'/(2\pi\varepsilon r)\) at distance \(r\). Stretching all lengths by the same factor leaves \(dx'/r\) unchanged. The field scale remains \(\sigma/\varepsilon\), and the potential grows only as \(\sigma W/\varepsilon\).

### The factor for a thin coplanar metal

Let the metal be a thin half-plane \(z=0,\ x<0\). The net sheet charge is \(s=\sigma-en\), where \(n\ge0\) is the electron density, so \(s\le\sigma\). By symmetry in \(z\), Gauss's law gives \(E_z(x,0^+)=s/(2\varepsilon)\). The conditions just above the plane are

- \(E_x=0\) for \(x<0\) and for \(x>W\), since both regions are equipotentials;
- \(E_z=\sigma/(2\varepsilon)\) for \(0<x<W\).

In the charge-free upper half-plane, \(F=E_x-iE_z\) is an analytic function of \(\zeta=x+iz\). Consider

\[
F(\zeta)=-\frac{i\sigma}{2\varepsilon}\left[1-\sqrt{1-\frac{W}{\zeta}}\,\right],
\]

with the root that tends to \(1\) at infinity. For \(x<0\) and \(x>W\) the root is real, so \(E_x=0\). For \(0<x<W\), approached from above, \(1-W/\zeta\) is negative with a small positive imaginary part. The root is then \(+i\sqrt{(W-x)/x}\), and

\[
E_x=-\frac{\sigma}{2\varepsilon}\sqrt{\frac{W-x}{x}},\qquad
E_z=\frac{\sigma}{2\varepsilon}.
\]

All conditions are met. Since \(\phi'=-E_x\), the substitution \(x=W\sin^2\theta\), with \(dx=2W\sin\theta\cos\theta\,d\theta\), gives

\[
V=\frac{\sigma}{2\varepsilon}\int_0^W\sqrt{\frac{W-x}{x}}\,dx
=\frac{\sigma W}{\varepsilon}\int_0^{\pi/2}\cos^2\theta\,d\theta
=\frac{\pi\sigma W}{4\varepsilon}.
\]

Therefore

\[
W=\frac{4}{\pi}\,\frac{\varepsilon V}{eN}.
\]

It remains to show that this \(W\) is the one selected. If the interior were at \(V+\delta V\) with the same \(W\), one would have to add the field of two conductors separated by an uncharged gap,

\[
\delta F=-\frac{i\,\delta V}{\pi\sqrt{\zeta(\zeta-W)}} .
\]

It has \(E_x=0\) on both conductors and \(E_z=0\) in the gap. Its potential rise across the gap is \(\delta V\), because \(\int_0^W dx/\sqrt{x(W-x)}=\pi\). On the sheet beyond \(W\) it adds the charge \(2\varepsilon\,\delta V/[\pi\sqrt{x(x-W)}]\), which diverges at the edge. For \(\delta V>0\) this makes \(s>\sigma\), which would need a negative electron density. For \(\delta V<0\) the added \(E_x\) in the gap is positive and diverges at \(W\), so the potential just inside the gap exceeds that of the conductor. Electrons would flow into the gap and shorten it. Equilibrium requires \(\delta V=0\).

The solution also gives the charge beyond the depletion edge:

\[
s(x)=\sigma\left[1-\sqrt{1-\frac{W}{x}}\,\right]\quad(x>W),\qquad
s\simeq\frac{\sigma W}{2x}\quad(x\gg W).
\]

The conducting part is an equipotential but is not neutral. At \(x=2W\) the net charge is still \(1-\sqrt{1/2}=0.293\) of \(eN\). In the bulk model, by contrast, the charge vanishes beyond \(W\). The slow \(1/x\) tail is the reason for requiring a sheet much longer than \(W\).

### A second shape: a tall metal wall

Let the metal instead fill the plane \(x=0\), perpendicular to the sheet. The field must now have \(E_z=0\) on the wall. In the quadrant \(x>0,\ z>0\) take

\[
F(\zeta)=-\frac{i\sigma}{\pi\varepsilon}\arcsin\frac{W}{\zeta}.
\]

On the wall, \(\zeta=iz\) and \(\arcsin(-iW/z)=-i\,\mathrm{arcsinh}(W/z)\), so \(F\) is real and \(E_z=0\). For \(x>W\) the arcsine is real, so \(E_x=0\) and \(s=(2\sigma/\pi)\arcsin(W/x)\), which equals \(\sigma\) at the edge as required. For \(0<x<W\), approached from above, the arcsine is \(\pi/2-i\,\mathrm{arccosh}(W/x)\). This gives \(E_z=\sigma/(2\varepsilon)\) and

\[
E_x=-\frac{\sigma}{\pi\varepsilon}\,\mathrm{arccosh}\frac{W}{x}.
\]

With \(x=W/\cosh\eta\), followed by an integration by parts whose boundary term vanishes,

\[
V=\frac{\sigma W}{\pi\varepsilon}\int_0^\infty\frac{\eta\sinh\eta}{\cosh^2\eta}\,d\eta
=\frac{\sigma W}{\pi\varepsilon}\int_0^\infty\frac{d\eta}{\cosh\eta}
=\frac{\sigma W}{2\varepsilon}.
\]

Hence \(C=2\). The edge is selected as before: the field to be added for a potential mismatch is now \(-2i\,\delta V/[\pi\sqrt{\zeta^2-W^2}]\), which again diverges at \(W\). Changing the shape of the metal has multiplied the factor by \(\pi/2\) and left the powers alone.

### How large is it?

Take round model values: relative permittivity \(4\), \(V=0.50\ \mathrm{V}\) and \(N=10^{11}\ \mathrm{cm^{-2}}\), so that \(eN=1.602\times10^{-4}\ \mathrm{C/m^2}\). The natural length is

\[
\frac{\varepsilon V}{eN}
=\frac{4\varepsilon_0\,(0.50\ \mathrm{V})}{1.602\times10^{-4}\ \mathrm{C/m^2}}
=110.5\ \mathrm{nm}.
\]

The coplanar metal gives \(W=1.273\times110.5\ \mathrm{nm}\approx141\ \mathrm{nm}\), and the wall gives \(2\times110.5\ \mathrm{nm}=221\ \mathrm{nm}\). For comparison, a bulk planar contact with the same permittivity and potential and \(N_3=10^{16}\ \mathrm{cm^{-3}}\) has a width of \(149\ \mathrm{nm}\), from the square-root formula. This doping was chosen to give a similar starting width.

| Change | Coplanar sheet | Bulk |
|---|---:|---:|
| none | 141 nm | 149 nm |
| potential doubled | 281 nm | 210 nm |
| doping doubled, same potential | 70 nm | 105 nm |

These widths belong to the sharp-edge model. At 300 K the thermal voltage is \(25.85\ \mathrm{mV}\), or \(0.052\) of \(V\). To see what this does to the edge, put \(x=W-\delta\) with \(\delta\ll W\) in the coplanar field:

\[
V-\phi\simeq\frac{\sigma}{2\varepsilon\sqrt W}\int_0^\delta\sqrt u\,du
=\frac{\sigma\,\delta^{3/2}}{3\varepsilon\sqrt W}
=\frac{4V}{3\pi}\left(\frac{\delta}{W}\right)^{3/2},
\]

where the last step uses \(\sigma/\varepsilon=4V/(\pi W)\). Setting this equal to \(0.052\,V\) gives \(\delta\approx W/4\). Electrons therefore penetrate thermally over roughly the last quarter of the nominal width. The estimate fixes the scale of \(W\), not the position of a sharp boundary.

The mean dopant spacing \(N^{-1/2}\) is \(31.6\ \mathrm{nm}\), so the coplanar width spans about 4.5 spacings. The ratio \(W\sqrt N=C\varepsilon V/(e\sqrt N)\) falls as doping rises. At ten times the doping, \(W\) would be about \(14\ \mathrm{nm}\) and the spacing \(10\ \mathrm{nm}\). A square of side \(W\) then holds only about two donors, so a uniform donor charge is a poor description and the formula can be trusted only for the rough scale of the width.

### Where the linear law ends

Any further length can change the law. The thickness of the metal is one example. For a metal block centred on the sheet, \(C\) goes from \(4/\pi\) when the block is much thinner than \(W\) to \(2\) when it is much thicker. In between, \(C\) depends on the ratio of the thickness to \(W\), and the proportionality is only approximate.

Write \(L=\varepsilon V/\sigma\). With a gate at distance \(d\), held at the potential \(V\) of the sheet interior, dimensional analysis gives only \(W=L\,g(d/L)\). For any other gate potential, its ratio to \(V\) enters \(g\) as a second argument. Changing \(V\) or \(N\) then changes the argument of \(g\), and proportionality to \(L\) is no longer assured.

Thickness provides a case in which the other limit is known. Let a film of thickness \(t\) meet the tall wall, with the same permittivity inside and outside and \(\rho=\sigma/t\). For \(t\ll W\) the sheet result is \(W=2L\). For \(t\gg W\) the middle of the film is a planar bulk contact, with

\[
W=\sqrt{\frac{2\varepsilon V}{\rho}}=\sqrt{2Lt}.
\]

The two expressions meet at \(t=2L\), where the thickness equals the width. This locates the crossover in order of magnitude: the linear law belongs to films much thinner than their depletion region, and the square-root law to films much thicker.

Numerical values quoted here were computed with a short program.
